# Exponential decay of potential ripples from a modulated Si/SiO2 interface dipole

## The result

Silicon fills $z<0$ and SiO2 fills $z>0$, with relative permittivities $\epsilon_s$ and $\epsilon_o$. The interface carries a dipole moment per unit area, normal to it and counted positive when it points into the oxide,

$$P(x)=P_0+P_1\cos qx,\qquad q=\frac{2\pi}{L}.$$

If the dipole layer is much thinner than $L$, both media are linear, isotropic and free of charge, and no electrode is near, the potential minus its average over the plane is

$$\delta\phi=\begin{cases}A\,e^{-2\pi z/L}\cos qx, & z>0\\ -B\,e^{-2\pi|z|/L}\cos qx, & z<0\end{cases}$$

$$A=\frac{\epsilon_s}{\epsilon_s+\epsilon_o}D_1,\qquad B=\frac{\epsilon_o}{\epsilon_s+\epsilon_o}D_1,\qquad D_1=\frac{P_1}{\epsilon_0\epsilon_i}.$$

Here $\epsilon_i$ is the permittivity of the material in which the dipole charges stand. The decay belongs to the fluctuation. The mean $P_0$ leaves a potential step $P_0/(\epsilon_0\epsilon_i)$ that does not decay, and this step shifts the band offset. An electron has energy $-e\phi$, so a positive $P_0$ lowers the oxide conduction band relative to that of silicon.

## Stage 1: one uniform medium

Let both sides have permittivity $\epsilon$. A normal dipole $p$ gives the potential $pz/(4\pi\epsilon_0\epsilon R^3)$ at distance $R$ and height $z$. For the modulated part, put the source at lateral distances $u$ and $y$ from the field point:

$$\delta\phi(x,z)=\frac{P_1}{4\pi\epsilon_0\epsilon}\int du\,\cos q(x+u)\int dy\,\frac{z}{(u^2+z^2+y^2)^{3/2}}.$$

With $s^2=u^2+z^2$ and $y=s\tan\theta$, the inner integral is

$$\frac{z}{s^2}\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta=\frac{2z}{u^2+z^2}.$$

Next, $\cos q(x+u)=\cos qx\cos qu-\sin qx\sin qu$. The second term is odd in $u$ and integrates to zero. For $z>0$ the first is found by closing the contour in the upper half-plane, around the pole at $u=iz$:

$$\int_{-\infty}^{\infty}\frac{z\,e^{iqu}}{u^2+z^2}du=2\pi i\,\frac{z\,e^{-qz}}{2iz}=\pi e^{-qz}.$$

Multiplying the factors $1/(4\pi)$, $2$ and $\pi$ gives

$$\delta\phi=\frac{P_1}{2\epsilon_0\epsilon}e^{-qz}\cos qx\qquad(z>0).$$

For $z<0$ the dipole potential changes sign, and so does the result. The physical reason for the decay is cancellation: from height $z$ one sees a patch of width of order $z$, and once this covers several periods the positive and negative parts nearly cancel.

**Limit.** As $q\to0$ the two sides approach $\pm P_1/(2\epsilon_0\epsilon)$. Their difference is $P_1/(\epsilon_0\epsilon)$, the step of a uniform double layer. As a test, the dipoles were also summed numerically ring by ring for $L=6$ nm, at heights 0.5, 1 and 2 nm. The sums agree with the formula within 0.1%.

## Stage 2: silicon and oxide

**The jump.** Represent the dipole by a charge sheet $-\sigma(x)$ at $z=0$ and a sheet $+\sigma(x)$ at $z=d$, with $P=\sigma d$. Let $d\to0$ at fixed $P$. Write $F=-\epsilon_0\epsilon\,\partial_z\phi$ for the normal displacement. Just above the lower sheet, Gauss's law gives $F(0^-)-\sigma$, so the field inside the layer is $[F(0^-)-\sigma]/(\epsilon_0\epsilon_i)$, up to terms that vanish with $d$. The potential rises by minus the field times $d$:

$$\phi(0^+)-\phi(0^-)=\frac{\sigma d-F(0^-)d}{\epsilon_0\epsilon_i}\;\longrightarrow\;\frac{P}{\epsilon_0\epsilon_i}.$$

The term $F(0^-)d$ vanishes because the outer field stays finite.

**The displacement.** The two sheets carry no net charge. Flux could still leave the layer sideways, but the lateral field is finite, and its flux is proportional to $d$. Hence $F(0^+)=F(0^-)$ in the limit.

**The decay.** The media do not depend on $x$, so in a linear problem a source $\cos qx$ produces a response $f(z)\cos qx$. Off the interface Laplace's equation holds:

$$(\partial_x^2+\partial_z^2)f\cos qx=(f''-q^2f)\cos qx=0\;\Rightarrow\; f=c_1e^{qz}+c_2e^{-qz}.$$

A bounded potential keeps $f=Ae^{-qz}$ in the oxide and $f=-Be^{qz}$ in silicon. This is where the exponent comes from: the lateral curvature $-q^2$ must be balanced by an equal and opposite vertical curvature.

**The amplitudes.** The jump condition reads $A-(-B)=D_1$. Continuity of $F$ requires $\epsilon_of'(0^+)=\epsilon_sf'(0^-)$, that is

$$-\epsilon_oqA=-\epsilon_sqB\;\Rightarrow\;B=\frac{\epsilon_o}{\epsilon_s}A.$$

Inserting this in $A+B=D_1$ gives $A(1+\epsilon_o/\epsilon_s)=D_1$, and so the amplitudes stated at the start.

**The mean.** For $q=0$ the equation is $f''=0$, with solutions $a+bz$. Without an outer field $b=0$ on both sides, and the jump leaves a constant step $P_0/(\epsilon_0\epsilon_i)$.

**Limits.** For $\epsilon_s=\epsilon_o=\epsilon_i$ each side receives $D_1/2$, as in Stage 1. For $\epsilon_s\to\infty$ silicon acts as a metal: $B\to0$ and $A\to D_1$. The material with the lower permittivity carries the larger ripple.

## Stage 3: a layer of finite thickness

Keep $d$ finite and let both sheets border oxide, so $\epsilon_i=\epsilon_o$. A single sheet $\sigma_1\cos qx$ at height $a$ in unbounded oxide gives $Ge^{-q|z-a|}$. The slope of this function jumps by $-2qG$, so Gauss's law fixes

$$2\epsilon_0\epsilon_oqG=\sigma_1,\qquad G=\frac{\sigma_1}{2\epsilon_0\epsilon_oq}.$$

With silicon below, add a reflected part $rGe^{-q(z+a)}$ in the oxide and write $TGe^{-qa}e^{qz}$ in silicon. At $z=0$, continuity of potential and of displacement give

$$1+r=T,\qquad \epsilon_o(1-r)=\epsilon_sT,$$

$$r=\frac{\epsilon_o-\epsilon_s}{\epsilon_o+\epsilon_s},\qquad T=\frac{2\epsilon_o}{\epsilon_o+\epsilon_s}.$$

Now take the sheet at $a=d$ and subtract the one at $a=0$:

$$f=G\left[e^{qd}+re^{-qd}-1-r\right]e^{-qz}\quad(z\ge d),$$

$$f=-GT\left[1-e^{-qd}\right]e^{-q|z|}\quad(z\le0).$$

The exponential therefore holds everywhere outside the layer, for any $d$, and the thickness enters through the prefactor.

**Limit.** For small $qd$ the first bracket is

$$qd(1-r)+\tfrac12(qd)^2(1+r)+\tfrac16(qd)^3(1-r)+\dots$$

Since $1-r=2\epsilon_s/(\epsilon_s+\epsilon_o)$, the first term reproduces $A$ with $P_1=\sigma_1d$. Dividing by it, and using $(1+r)/(1-r)=\epsilon_o/\epsilon_s$, the relative corrections are

$$\text{oxide: }+\frac{qd}{2}\frac{\epsilon_o}{\epsilon_s}+\frac{(qd)^2}{6},\qquad\text{silicon: }-\frac{qd}{2}+\frac{(qd)^2}{6}.$$

A single sheet with net charge also decays as $e^{-qz}$. The decay rate alone thus cannot tell a modulated dipole from a modulated interface charge.

## Stage 4: numbers for an interface

Take rough typical values for Si(100)/SiO2: $\epsilon_s=11.7$ and $\epsilon_o=3.9$. The pattern is a chosen one: $L=6$ nm, $d=0.2$ nm, mean sheet density $2\times10^{13}$ cm$^{-2}$ and modulation $1\times10^{13}$ cm$^{-2}$, in elementary charges. The modulation equals 0.1 $e$/nm$^2$ or 1.6 μC/cm$^2$, so $P_1=0.1\times0.2=0.020$ $e$/nm. With $e/\epsilon_0=18.095$ V nm,

$$D_1=\frac{18.095\times0.020}{3.9}=0.0928\ \text{V}.$$

The oxide receives $11.7/15.6=3/4$ of this and silicon $1/4$: $A=69.6$ mV and $B=23.2$ mV. The mean dipole is twice $P_1$ and gives a lasting step of 186 mV.

The wave number is $q=1.047$ nm$^{-1}$ and the decay length $L/2\pi=0.955$ nm. The ripple loses a factor of 10 every 2.2 nm. At $z=2$ nm the thin-layer law gives $69.6\,e^{-2.094}=8.57$ mV.

For these values $qd=0.209$. The corrections of Stage 3 are $0.035+0.007=4.2\%$ in the oxide and $-0.105+0.007=-9.8\%$ in silicon, so the ripple at 2 nm becomes 8.93 mV.

A two-dimensional finite-difference solution of Poisson's equation, with the two sheets placed on the grid, tests this without presupposing an exponential. It gives 8.95 mV at 2 nm, and a step equal to the formula to the printed digits. Its decay rate between 1 and 4 nm is 1.0463 nm$^{-1}$, or 0.08% below $q$. The grid accounts for this. A spacing $h$ across the period lowers the rate by a fraction $(qh)^2/24$, which is 0.07% for 48 points per period, and the vertical spacing of 0.05 nm lowers it by a further 0.01%.

The period matters strongly because it sits in the exponent. With charge, thickness and permittivities held fixed, the numerical ripple at 2 nm is 1.2 mV for $L=3$ nm, 8.9 mV for 6 nm and 24.9 mV for 12 nm.

## Stage 5: patterns that are not sinusoidal

A periodic, even pattern is a sum $\sum_nP_n\cos nqx$. The equations are linear, so each term decays at its own rate $nq$, and far away the longest period present dominates. For stripes of dipole density $\pm P_1$ with equal widths,

$$P(x)=\frac{4P_1}{\pi}\left(\cos qx-\tfrac13\cos3qx+\dots\right).$$

In the thin-layer limit the third harmonic, relative to the first, is $\tfrac13e^{-2qz}$. At $z=L/2$ this is $\tfrac13e^{-2\pi}$, or 0.06%.

The numerical solution for stripes shows this smoothing. At 0.3 nm the potential departs from its own fundamental by up to 26% of the fundamental's amplitude; at 3 nm by 0.07%. The fundamental at 3 nm is 1.274 times that of the sinusoidal pattern, against $4/\pi=1.273$. The third harmonic decays at 3.12 nm$^{-1}$, against $3q=3.14$ nm$^{-1}$. The grid correction, nine times larger here, explains the difference of 0.7%.

The same reasoning covers the atomic structure. Si(100) has 6.8 surface atoms per nm$^2$, so the modulation, if shared evenly among the sites, is a transfer of about 0.015 $e$ per site. Isolated full charges with the same mean density are not covered by this picture. The site spacing of 0.384 nm has a decay length of 0.06 nm. Half a nanometre beyond the nearer charge sheet its trace is less than a thousandth of the mean step, and a smooth $P(x)$ is adequate there. This assumes that all sites are alike. If the same charge stands on every second site, with a period of 0.768 nm in one direction, the trace at that distance in the oxide is about 1% of the step.

## Stage 6: a gate electrode

Put an ideal metal gate at $z=t$, where the ripple must vanish. In the oxide the solution of $f''=q^2f$ with $f(t)=0$ is

$$f=A_g\frac{\sinh q(t-z)}{\sinh qt},\qquad f'(0^+)=-qA_g\coth qt.$$

Displacement continuity now reads $\epsilon_oA_g\coth qt=\epsilon_sB_g$. With $A_g+B_g=D_1$,

$$A_g=\frac{\epsilon_s}{\epsilon_s+\epsilon_o\coth qt}D_1.$$

**Thick oxide.** The profile can be written

$$\frac{\sinh q(t-z)}{\sinh qt}=e^{-qz}\,\frac{1-e^{-2q(t-z)}}{1-e^{-2qt}},$$

so the exponential survives where $2q(t-z)\gg1$, that is, well away from the gate. For $t=4$ nm and $L=6$ nm the gate lowers the ripple by 1.5% at $z=2$ nm and by 12% at 3 nm, relative to the law without a gate.

**Thin oxide or long period.** For $qt\ll1$, $\coth qt\approx1/(qt)$. If also $qt\ll\epsilon_o/\epsilon_s$, then $A_g\approx D_1qt\,\epsilon_s/\epsilon_o$. The oxide ripple is small and falls linearly to the gate, while silicon takes nearly the whole jump. Here the exponential law fails in the oxide.

## Stage 7: mobile carriers in silicon

**Bulk holes.** In neutral p-type silicon with acceptor density $N$, the hole density follows $N e^{-e\phi/kT}\approx N(1-e\phi/kT)$ if the ripple is small against $kT/e$ and the response is local. The added charge density is $-e^2N\phi/kT$, and Poisson's equation gives

$$f''=\kappa^2f,\qquad\kappa^2=q^2+\frac1{\lambda^2},\qquad\lambda^2=\frac{\epsilon_0\epsilon_skT}{e^2N}.$$

The ripple in silicon then decays at the rate $\kappa>q$, and the matching becomes $\epsilon_oqA=\epsilon_s\kappa B$. In the oxide the equation is unchanged, and so is the rate $q$. The finite-difference solution, extrapolated to a thin layer with $\lambda=1$ nm, confirms the rate in silicon and the amplitudes on both sides within 1%.

For $N=10^{17}$ cm$^{-3}$ at 300 K, $\lambda=12.9$ nm, and the rate in silicon rises by 0.27%. The linear form is strained, since $B$ is 0.90 of $kT/e$. At the ripple's extreme the local exponential response is larger by $(e^{0.9}-1)/0.9\approx1.6$, which still leaves the effect below one percent. The local form overestimates the response here, because the thermal wavelength of a hole, several nanometres, is comparable to the period. At this doping the holes and acceptors are also about 22 nm apart, more than the period, so the continuous hole density holds only as an average over many periods.

**An inversion layer.** Strong inversion brings many more carriers near the interface. As a limiting case, treat the electrons as a sheet at $z=0^-$, where the ripple is $-B\cos qx$. Raising the potential by $\delta\phi$ adds charge $-e^2(dn/d\mu)\delta\phi$ per area. Define $s$ by $e^2\,dn/d\mu=\epsilon_0(\epsilon_s+\epsilon_o)s$. The displacement now jumps by the sheet charge:

$$\epsilon_oqA-\epsilon_sqB=(\epsilon_s+\epsilon_o)sB.$$

Inserting $A=D_1-B$ gives $\epsilon_oqD_1=(\epsilon_s+\epsilon_o)(q+s)B$, hence

$$B=\frac{1}{1+s/q}\,\frac{\epsilon_o}{\epsilon_s+\epsilon_o}D_1.$$

For one subband with valley number $g_v$ and mass $m$, the density of states is $g=g_vm/(\pi\hbar^2)$, and $n=gkT\ln(1+e^{\mu/kT})$. Differentiating and eliminating $\mu$,

$$\frac{dn}{d\mu}=\frac{g}{1+e^{-\mu/kT}}=g\left(1-e^{-n/gkT}\right).$$

With $n=10^{13}$ cm$^{-2}$, $g_v=2$ and $m=0.19\,m_e$, the bracket is 0.91 and $s=1.68$ nm$^{-1}$. In this limit the silicon ripple falls from 23.2 to $23.2/(1+1.68/1.047)=8.9$ mV, and the oxide amplitude rises from 69.6 to 83.9 mV, by 21%. A real inversion layer screens this ripple much less. Its electrons lie on average about 1.5 nm below the interface, farther than the decay length of 0.955 nm, so they feel little of the ripple and their own response is weakened again on the way back. With a Fang–Howard profile of that depth, the silicon amplitude at the interface falls only to about 21 mV and the oxide amplitude rises by about 3%. The one-subband picture is itself rough. At 300 K and this density the lowest subband holds about 70% of the electrons, at a mean depth near 1.2 nm, and about a quarter occupy the fourfold valleys, so the mean depth of all electrons is near 1.7 nm. With these subbands included the figures remain about 21 mV and 3%. The sheet formula also uses the long-wavelength response. At zero temperature that response holds for $q<2k_F=1.12$ nm$^{-1}$; at 300 K thermal smearing already lowers it by about a quarter at this $q$.

**Does an electron follow the ripple?** Confining it laterally to half a period, in a box of width $L/2$, costs $E_q=\hbar^2q^2/2m=220$ meV, while the unscreened ripple at the interface, where it is largest, has an energy amplitude $V=eB=23.2$ meV. The state at rest couples to the two states $\pm q$ with strength $V/2$ each, so to second order its energy shifts by

$$-2\,\frac{(V/2)^2}{E_q}=-\frac{V^2}{2E_q}=-1.2\ \text{meV}.$$

Diagonalization gives the same $-1.2$ meV. The energy of an electron near the bottom of this subband thus largely averages over the ripple, and for this period a local band edge drawn from $\delta\phi$ overstates the variation of its energy. Its density is still modulated, by about $2V/E_q\approx21\%$. The result depends on the mass: with $x$ along a cube axis, two of the fourfold valleys have lateral mass $0.916\,m_e$, which gives $E_q=46$ meV and a shift of $-5.4$ meV for the same $V$. The estimate does not cover electrons with lateral wave number near $\pm q/2$: those two states have equal energy, and the ripple mixes them strongly. At $n=10^{13}$ cm$^{-2}$ this is no rare case, since $k_F=0.56$ nm$^{-1}$ lies close to $q/2=0.52$ nm$^{-1}$, and the gas as a whole still responds with about three quarters of its long-wavelength strength.

## Beside a real interface

The permittivities, the 4 nm oxide and the carrier densities are rough values for MOS structures. The period and the dipole modulation are chosen, not measured. A real interface has no single period. Each Fourier component of its pattern still decays at its own rate, but an irregular pattern can contain arbitrarily long periods, and without a gate these survive farthest. If the pattern is irregular in both lateral directions and its power spectrum tends to a finite, nonzero value at long periods, the mean square ripple far away is proportional to $\int_0^\infty q\,e^{-2qz}dq=1/(4z^2)$, so the total ripple falls as $1/z$ and not exponentially.

The abrupt change of permittivity is an assumption that strongly affects the amplitude in the oxide. If it falls linearly from 11.7 to 3.9 over 0.5 nm of suboxide, with the same charge sheets, the ripple at 2 nm drops to 0.43 of its abrupt value. Most of this is the smaller jump. The average of $1/\epsilon$ between the sheets is $\ln(11.7/8.58)/3.12=0.099$ instead of $1/3.9=0.256$, a ratio of 0.39. This estimate neglects the outer field between the sheets, so it need not match the ratio of 0.43 exactly. The decay rate beyond the suboxide stays at 1.0463 nm$^{-1}$, the same as for the abrupt interface on the same grid.

The ripple field in the oxide at the interface is $qA=0.73$ MV/cm, well below the rough breakdown field of SiO2, 10 MV/cm. Between the sheets the peak field is about 14 MV/cm if the small outer field is neglected. It extends over 0.2 nm, where the potential then changes by 0.28 V, so a breakdown criterion for a macroscopic film does not apply to it. A macroscopic permittivity is itself doubtful at that distance. The amplitudes therefore carry the uncertainty of the interface model, while the exponent of each Fourier component rests on the charge-free oxide beyond it. The full set of values is in the numerical output.

## Numbers as computed

```
Permittivities Si, SiO2: 11.7, 3.9
Period L: 6.0 nm; sheet separation d: 0.2 nm
Sheet density mean, modulation: 2.0e+13, 1.0e+13 cm^-2
Modulation of sheet charge: 1.60 uC/cm2
Dipole modulation P1: 0.020 e/nm = 3.20e-12 C/m
e/eps0: 18.095 V nm
q: 1.0472 1/nm; decay length L/(2 pi): 0.955 nm
Distance for a factor 10: 2.20 nm
Mean step formula, numerical: 185.6, 185.6 mV
Jump modulation D1: 92.8 mV
Thin-layer amplitudes A (oxide), B (Si): 69.6, 23.2 mV
Numerical decay rate in oxide: 1.0463 1/nm
Signed ripple in mV: z (nm), thin layer, finite d, numerical
    0.5    41.228    42.974    42.972
    1.0    24.423    25.457    25.467
    2.0     8.570     8.934     8.945
    3.0     3.008     3.135     3.142
    5.0     0.370     0.386     0.388
   -0.5   -13.743   -12.399   -12.400
   -1.0    -8.141    -7.345    -7.349
   -2.0    -2.857    -2.577    -2.581
   -3.0    -1.003    -0.904    -0.907
Numerical ripple at z = 2 nm for L = 3 nm: 1.165 mV
Numerical ripple at z = 2 nm for L = 12 nm: 24.916 mV
Stripe fundamental gain, numerical: 1.2741; 4/pi: 1.2732
Stripe distortion at 0.3 nm, 3 nm: 26.0, 0.07 %
Third-harmonic rate, numerical: 3.118 1/nm; 3q: 3.142 1/nm
Finite-d change, oxide: 4.2 %
Finite-d change, Si: -9.8 %
Gate at 4 nm, change at z = 2 nm: -1.5 %
Gate at 4 nm, change at z = 3 nm: -12.3 %
Doping: 1e+17 cm^-3; Debye length at 300 K: 12.9 nm
Bulk screening, change of Si decay rate: 0.27 %
Si ripple B over thermal voltage (kT/e = 25.9 mV): 0.90
Inversion density: 1e+13 cm^-2; mass 0.19 m_e; valleys 2
Degeneracy factor: 0.913; s: 1.68 1/nm; 2kF: 1.12 1/nm
With inversion sheet, A and B: 83.9, 8.9 mV
Graded suboxide 0.5 nm: amplitude ratio 0.427
Graded suboxide: decay rate 1.0463 1/nm
Si(100) sites: 6.78 nm^-2; modulation per site: 0.0147 e
Site spacing: 0.384 nm; its decay length: 0.061 nm
Ripple field in oxide at z = 0, thin layer: 0.73 MV/cm
Peak field between the sheets, about: 13.9 MV/cm
Lateral kinetic energy E_q in Si: 220 meV
Electron level shift, diagonalized: -1.22 meV
Electron level shift, second order: -1.22 meV
```
